# Resistance of p-type silicon under tension along a <110> direction: a numerical check

```python
"""Piezoresistance of a cubic crystal bar under tension along <110>.

Result under test: the fractional rise of longitudinal resistivity is
    X * (pi11 + pi12 + pi44) / 2
X    : uniaxial stress, tension positive
pi11, pi12, pi44 : piezoresistance coefficients on the cube axes, with
       (change of rho_xy) / rho0 = pi44 * X_xy  (tensor stress component)
For p-type silicon with the given coefficients and X = 100 MPa this is
about 7.2 percent at fixed bar dimensions. The first-order change of
length/area is also tested: 2 X / E - X / (3 K), with E Young's modulus
along the bar and K the bulk modulus.
"""
import itertools
import numpy as np


def unit(vector):
    vector = np.array(vector, dtype=float)
    return vector / np.linalg.norm(vector)


def resistivity_change(stress, p11, p12, p44):
    """Fractional resistivity change tensor from the three-constant law."""
    change = p44 * stress
    for i in range(3):
        others = np.trace(stress) - stress[i, i]
        change[i, i] = p11 * stress[i, i] + p12 * others
    return change


# Test the three-constant law by averaging a random tensor over the cube group.
rng = np.random.default_rng(4)
raw = rng.normal(size=(3, 3, 3, 3))
raw = (raw + raw.transpose(1, 0, 2, 3)) / 2
raw = (raw + raw.transpose(0, 1, 3, 2)) / 2
cubic = np.zeros_like(raw)
operation_count = 0
for order in itertools.permutations(range(3)):
    for signs in itertools.product((1, -1), repeat=3):
        g = np.diag(signs) @ np.eye(3)[list(order)]
        cubic += np.einsum("ia,jb,kc,ld,abcd->ijkl", g, g, g, g, raw,
                           optimize=True)
        operation_count += 1
cubic /= operation_count
assert operation_count == 48
trial = (cubic[0, 0, 0, 0], cubic[0, 0, 1, 1], 2 * cubic[0, 1, 0, 1])
for _ in range(5):
    s = rng.normal(size=(3, 3))
    s = (s + s.T) / 2
    direct = np.einsum("ijkl,kl->ij", cubic, s)
    assert np.allclose(direct, resistivity_change(s, *trial), atol=1e-12)

# Test the longitudinal formula on the symmetry-averaged tensor.
directions_110 = [v for v in itertools.product((-1, 0, 1), repeat=3)
                  if np.count_nonzero(v) == 2]
assert len(directions_110) == 12
for v in directions_110:
    n = unit(v)
    direct = np.einsum("ijkl,i,j,k,l->", cubic, n, n, n, n)
    assert abs(direct - sum(trial) / 2) < 1e-12

# Given data; coefficients are converted from per 100 GPa to per GPa.
pi_given = np.array([6.6, -1.1, 138.1])
pi_gpa = pi_given / 100.0
stress_mpa = 100.0
stress_gpa = stress_mpa / 1000.0
n110 = unit((1, 1, 0))
stress_tensor = stress_gpa * np.outer(n110, n110)
change = resistivity_change(stress_tensor, *pi_gpa)
rho_ratio = np.eye(3) + change
longitudinal = n110 @ change @ n110
pi_long = pi_given.sum() / 2
assert abs(longitudinal - pi_long / 100 * stress_gpa) < 1e-13
assert round(100 * longitudinal, 1) == 7.2

# A current along [110] produces no transverse field; along [210] it does.
field = rho_ratio @ n110
transverse_110 = np.linalg.norm(field - (n110 @ field) * n110)
assert transverse_110 < 1e-13
n210 = unit((2, 1, 0))
change_210 = resistivity_change(stress_gpa * np.outer(n210, n210), *pi_gpa)
field_210 = (np.eye(3) + change_210) @ n210
transverse_210 = np.linalg.norm(field_210 - (n210 @ field_210) * n210)
assert transverse_210 > 1e-3

# Other orientations for comparison.
n_side = unit((1, -1, 0))
side_change = n_side @ change @ n_side
side_formula = (pi_gpa[0] + pi_gpa[1] - pi_gpa[2]) * stress_gpa / 2
assert abs(side_change - side_formula) < 1e-13
n100 = unit((1, 0, 0))
change_100 = resistivity_change(stress_gpa * np.outer(n100, n100), *pi_gpa)
long_100 = n100 @ change_100 @ n100

# Test the shape formula by deforming a bar with trial elastic constants (GPa).
c11, c12, c44 = 150.0, 50.0, 90.0
stiffness = np.full((3, 3), c12) + (c11 - c12) * np.eye(3)
strain = stress_tensor / (2 * c44)
np.fill_diagonal(strain, np.linalg.solve(stiffness, np.diag(stress_tensor)))
deform = np.eye(3) + strain
length_ratio = np.linalg.norm(deform @ n110)
edge_a, edge_b = deform @ n_side, deform @ np.array([0.0, 0.0, 1.0])
area_ratio = np.linalg.norm(np.cross(edge_a, edge_b))
strain_long = n110 @ strain @ n110
young_trial = stress_gpa / strain_long
bulk_trial = (c11 + 2 * c12) / 3
shape_formula = 2 * stress_gpa / young_trial - stress_gpa / (3 * bulk_trial)
# The formula is first order, so an error of order strain squared is allowed.
assert abs(length_ratio / area_ratio - 1 - shape_formula) < 5 * strain_long**2

# Rough silicon moduli, used only for the small shape correction.
young_rough, bulk_rough = 170.0, 100.0
strain_rough = stress_gpa / young_rough
volume_rough = stress_gpa / (3 * bulk_rough)
shape_rough = 2 * strain_rough - volume_rough
total_rough = (1 + longitudinal) * (1 + shape_rough) - 1
assert 0 < shape_rough < 0.02 * longitudinal

r0 = 1000.0
normal_part = (change[0, 0] + change[1, 1]) / 2
shear_part = change[0, 1]
assert abs(normal_part + shear_part - longitudinal) < 1e-13

print(f"pi11 = {pi_given[0]:.1f} per 100 GPa")
print(f"pi12 = {pi_given[1]:.1f} per 100 GPa")
print(f"pi44 = {pi_given[2]:.1f} per 100 GPa")
print(f"Tension along [110] = {stress_mpa:.0f} MPa")
print(f"Stress component X_xx = {1000 * stress_tensor[0, 0]:.1f} MPa")
print(f"Stress component X_yy = {1000 * stress_tensor[1, 1]:.1f} MPa")
print(f"Stress component X_xy = {1000 * stress_tensor[0, 1]:.1f} MPa")
print(f"Change of rho_xx / rho0 = {change[0, 0]:.5f} (no unit)")
print(f"Change of rho_yy / rho0 = {change[1, 1]:.5f} (no unit)")
print(f"Change of rho_xy / rho0 = {change[0, 1]:.5f} (no unit)")
print(f"Change of rho_zz / rho0 = {change[2, 2]:.5f} (no unit)")
print(f"Longitudinal coefficient = {pi_long:.1f} per 100 GPa")
print(f"Part from pi11 and pi12 = {100 * normal_part:.3f} percent")
print(f"Part from pi44 = {100 * shear_part:.3f} percent")
print(f"Share of pi44 in the rise = {100*shear_part/longitudinal:.1f} percent")
print(f"Fractional rise along [110] = {longitudinal:.4f} (no unit)")
print(f"Rise along [110] = {100 * longitudinal:.2f} percent")
print(f"Unstressed resistance = {r0:.0f} ohm")
print(f"Resistance, fixed dimensions = {r0 * (1 + longitudinal):.1f} ohm")
print(f"Resistance increase = {r0 * longitudinal:.1f} ohm")
print(f"Current [1,-1,0], tension [110] = {100 * side_change:.2f} percent")
print(f"Current and tension [100] = {100 * long_100:.2f} percent")
print(f"Transverse/unstressed field, [210] = {transverse_210:.4f} (no unit)")
print(f"Rough Young's modulus = {young_rough:.0f} GPa")
print(f"Rough bulk modulus = {bulk_rough:.0f} GPa")
print(f"Rough longitudinal strain = {100 * strain_rough:.3f} percent")
print(f"Rough volume strain = {100 * volume_rough:.3f} percent")
print(f"Rough shape correction = {100 * shape_rough:.3f} percent")
print(f"Rise including rough shape term = {100 * total_rough:.2f} percent")
print("finished without a failed check")
```

Running it gives:

```
pi11 = 6.6 per 100 GPa
pi12 = -1.1 per 100 GPa
pi44 = 138.1 per 100 GPa
Tension along [110] = 100 MPa
Stress component X_xx = 50.0 MPa
Stress component X_yy = 50.0 MPa
Stress component X_xy = 50.0 MPa
Change of rho_xx / rho0 = 0.00275 (no unit)
Change of rho_yy / rho0 = 0.00275 (no unit)
Change of rho_xy / rho0 = 0.06905 (no unit)
Change of rho_zz / rho0 = -0.00110 (no unit)
Longitudinal coefficient = 71.8 per 100 GPa
Part from pi11 and pi12 = 0.275 percent
Part from pi44 = 6.905 percent
Share of pi44 in the rise = 96.2 percent
Fractional rise along [110] = 0.0718 (no unit)
Rise along [110] = 7.18 percent
Unstressed resistance = 1000 ohm
Resistance, fixed dimensions = 1071.8 ohm
Resistance increase = 71.8 ohm
Current [1,-1,0], tension [110] = -6.63 percent
Current and tension [100] = 0.66 percent
Transverse/unstressed field, [210] = 0.0313 (no unit)
Rough Young's modulus = 170 GPa
Rough bulk modulus = 100 GPa
Rough longitudinal strain = 0.059 percent
Rough volume strain = 0.033 percent
Rough shape correction = 0.084 percent
Rise including rough shape term = 7.27 percent
finished without a failed check
```
